# Which depth does electrochemical C-V profiling of GaAs sample?: test program

```python
# Result under test: electrochemical C-V profiling of n-GaAs samples the depth
#   x = x_etch + W,  W = eps*A/C = sqrt(2 eps (V - kT/q) / (q N)),
# where x_etch = etched depth, V = total band bending in the semiconductor,
# N = donor density, C = capacitance, A = contact area, eps = permittivity.
# Internal quantities are in SI units, except energies such as gap and E00 (eV)
# and the carrier masses mass_e and mass_h (m_e); printed units are stated.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
nm = 1e-9

# Inputs: the posed problem and rough typical GaAs parameters
N = 1e23
V = 1.0
x_etch = 200 * nm
T = 300.0
eps_r = 12.9
mass_e, mass_h = 0.067, 0.5
gap = 1.42
density, molar_mass = 5320.0, 0.14464
cell = 0.5653 * nm
valence = 6
area = 0.1e-4
eps = eps_r * const.epsilon_0
VT = k_B * T / q

# Derived formulas
W_abrupt = np.sqrt(2 * eps * V / (q * N))
W = np.sqrt(2 * eps * (V - VT) / (q * N))
debye = np.sqrt(eps * VT / (q * N))
depth = x_etch + W
C_area = eps / W

# Etch charge: Faraday's law against a count of formula units in the cell
etch_charge = valence * const.N_A * q * density * x_etch / molar_mass
counted_charge = valence * q * 4 / cell**3 * x_etch
assert abs(etch_charge / counted_charge - 1) < 5e-3

# Nonlinear Poisson equation on a grid below the etched surface
h = 0.5 * nm
z = np.arange(0, 1301) * h


def solve_poisson(bending, donors):
    """Return surface charge number per area and the electron density."""
    bulk = donors[-1]
    a = eps * VT / (q * h**2 * bulk)
    width = np.sqrt(2 * eps * bending / (q * N))
    u = bending / VT * np.clip(1 - z / width, 0, None)**2
    for _ in range(200):
        electrons = np.exp(-u[1:-1])
        residual = (a * (u[:-2] - 2 * u[1:-1] + u[2:])
                    - donors[1:-1] / bulk + electrons)
        bands = np.full((3, len(u) - 2), a)
        bands[1] = -2 * a - electrons
        step = solve_banded((1, 1), bands, -residual)
        u[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n = bulk * np.exp(-u)
    charge = (eps * VT / q * (u[0] - u[1]) / h
              + h / 2 * (donors[0] - n[0]))
    return charge, n


def measure(donors, dV=0.02):
    """Simulated C-V reading: width, apparent density, displaced electrons."""
    low, n_low = solve_poisson(V - dV, donors)
    mid, _ = solve_poisson(V, donors)
    high, n_high = solve_poisson(V + dV, donors)
    C = q * (high - low) / (2 * dV)
    slope = q * (high - 2 * mid + low) / dV**2
    return eps / C, -C**3 / (q * eps * slope), n_low - n_high


# Uniform doping: capacitance width, density and centroid
W_num, N_num, moved = measure(np.full(len(z), N))
centroid = np.sum(z * moved) / np.sum(moved)
spread = np.sqrt(np.sum((z - centroid)**2 * moved) / np.sum(moved))
assert abs(W_num / W - 1) < 2e-3
assert abs(W_num - W) < 0.2 * abs(W_num - W_abrupt)
assert abs(N_num / N - 1) < 5e-3
assert abs(centroid - W_num) < 0.3 * nm
assert 0.5 * debye < spread < 3 * debye

# Etch through a smooth doping step: where does the reading place it?
# Finite spread and skew of the sampled layer allow a shift of a few nm.
step_centre, step_width = 320 * nm, 50 * nm
etches = np.arange(140, 261, 5) * nm
readings = []
for etched in etches:
    profile = N * (1 + 0.1 * np.tanh((etched + z - step_centre) / step_width))
    width, apparent, _ = measure(profile)
    readings.append((etched + width, apparent))
read_depth, read_density = np.array(readings).T
assert np.all(np.diff(read_density) > 0)
assert read_density[0] < N < read_density[-1]
step_found = np.interp(N, read_density, read_depth)
step_uncorrected = np.interp(N, read_density, etches)
assert abs(step_found - step_centre) < 3 * nm
assert step_centre - step_uncorrected > 100 * nm


# Fermi-Dirac statistics of the electrons
def fermi(j, eta):
    t = np.linspace(0, 8, 2001)
    return simpson(2 * t**(2 * j + 1) / (1 + np.exp(t**2 - eta)),
                   x=t) / gamma(j + 1)


def band_density(mass):
    return 2 * (mass * m_e * k_B * T / (2 * np.pi * hbar**2))**1.5


Nc, Nv = band_density(mass_e), band_density(mass_h)
eta = brentq(lambda e: Nc * fermi(0.5, e) - N, -10, 5)
pressure_ratio = fermi(1.5, eta) / fermi(0.5, eta)
W_fermi = np.sqrt(2 * eps * (V - VT * pressure_ratio) / (q * N))
net_integral = quad(lambda v: 1 - Nc * fermi(0.5, eta - v / VT) / N,
                    0, V, points=[0.1, 0.3], limit=200)[0]
W_fermi_num = np.sqrt(2 * eps * net_integral / (q * N))
assert abs(W_fermi_num - W_fermi) < 1e-3 * nm

# Circuit errors from the complex admittance
C_helmholtz = 0.1
resistance, frequency = 300.0, 3000.0
omega = 2 * np.pi * frequency
C_total = C_area * area


def apparent_width(series_R, helmholtz):
    impedance = series_R + 1 / (1j * omega * C_total)
    if helmholtz:
        impedance += 1 / (1j * omega * C_helmholtz * area)
    return eps * area * omega / (1 / impedance).imag


shift_helmholtz = apparent_width(0, True) - W
shift_resistance = apparent_width(resistance, False) - W
assert abs(shift_helmholtz - eps / C_helmholtz) < 1e-6 * nm
assert abs(shift_resistance
           - W * (omega * resistance * C_total)**2) < 1e-6 * nm

# True area larger than assumed: reported minus true depth
area_factor = 1.02
shift_area = (x_etch + W / area_factor) - (x_etch / area_factor + W)
# Effective valence below six: more material removed for the same charge
valence_low = 5.9
shift_valence = x_etch * (valence / valence_low - 1)

# Surface holes, barrier tunnelling and peak field
holes = Nc * Nv / N * np.exp(-(gap - V) / VT)
assert holes < 1e-3 * N
E00 = hbar / 2 * np.sqrt(N / (mass_e * m_e * eps))
action = 2 * W_abrupt / hbar * quad(
    lambda s: np.sqrt(2 * mass_e * m_e * q * V * (1 - s)**2), 0, 1)[0]
assert abs(action / (V / E00) - 1) < 1e-8
assert E00 < VT
peak_field = q * N * W / eps
assert V < gap

print(f"Donor density: {N * 1e-6:.2e} cm^-3")
print(f"Band bending: {V:.2f} V")
print(f"Temperature: {T:.0f} K")
print(f"Thermal voltage kT/q: {VT:.5f} V")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Electron, hole mass: {mass_e:.3f}, {mass_h:.2f} m_e")
print(f"Band gap: {gap:.2f} eV")
print(f"Mass density: {density / 1000:.2f} g/cm3")
print(f"Molar mass: {molar_mass * 1000:.2f} g/mol")
print(f"Cubic cell edge: {cell / nm:.4f} nm")
print(f"Contact area: {area * 1e4:.2f} cm2")
print(f"Etched depth: {x_etch / nm:.1f} nm")
print(f"Etch charge, Faraday: {etch_charge * 1e-4:.4f} C/cm2")
print(f"Etch charge, cell count: {counted_charge * 1e-4:.4f} C/cm2")
print(f"Width, abrupt depletion: {W_abrupt / nm:.2f} nm")
print(f"Width with electron tail: {W / nm:.2f} nm")
print(f"Width, numerical Poisson: {W_num / nm:.2f} nm")
print(f"Centroid of moved electrons: {centroid / nm:.2f} nm")
print(f"Density, numerical C-V: {N_num * 1e-6:.4e} cm^-3")
print(f"Capacitance per area: {C_area * 100:.4f} uF/cm2")
print(f"Capacitance of contact: {C_total * 1e9:.3f} nF")
print(f"Sampled depth, abrupt: {(x_etch + W_abrupt) / nm:.1f} nm")
print(f"SAMPLED DEPTH: {depth / nm:.1f} nm = {depth * 1e6:.4f} um")
print(f"Width over etched depth: {W / x_etch:.3f}")
print(f"Debye length: {debye / nm:.2f} nm")
print(f"Sampled layer, standard deviation: {spread / nm:.1f} nm")
print(f"Test step, true centre: {step_centre / nm:.1f} nm")
print(f"Test step, width parameter: {step_width / nm:.1f} nm")
print(f"Test step, found with W added: {step_found / nm:.1f} nm")
print(f"Test step, etched depth alone: {step_uncorrected / nm:.1f} nm")
print(f"Conduction-band density Nc: {Nc * 1e-6:.2e} cm^-3")
print(f"Fermi-Dirac pressure / (n kT): {pressure_ratio:.4f}")
print(f"Fermi-Dirac change of width: {(W_fermi - W) / nm:.3f} nm")
print(f"Helmholtz capacitance, rough: {C_helmholtz * 100:.0f} uF/cm2")
print(f"Helmholtz error of width: {shift_helmholtz / nm:+.2f} nm")
print(f"Series resistance: {resistance:.0f} ohm")
print(f"Signal frequency: {frequency / 1000:.1f} kHz")
print(f"Resistance error of width: {shift_resistance / nm:+.2f} nm")
print(f"True area / assumed area: {area_factor:.2f}")
print(f"Area error, reported - true depth: {shift_area / nm:+.2f} nm")
print(f"Lower effective valence: {valence_low:.1f}")
print(f"Extra etched depth at that valence: {shift_valence / nm:+.2f} nm")
print(f"Surface holes, equilibrium: {holes * 1e-6:.1e} cm^-3")
print(f"Tunnelling energy E00: {E00 * 1000:.2f} meV")
print(f"Thermal energy kT: {VT * 1000:.2f} meV")
print(f"WKB exponent at barrier foot, one-band abrupt model: {action:.0f}")
print(f"Peak field: {peak_field * 1e-8:.3f} MV/cm")
print("no test failed")
```

Printed output:

```
Donor density: 1.00e+17 cm^-3
Band bending: 1.00 V
Temperature: 300 K
Thermal voltage kT/q: 0.02585 V
Relative permittivity: 12.9
Electron, hole mass: 0.067, 0.50 m_e
Band gap: 1.42 eV
Mass density: 5.32 g/cm3
Molar mass: 144.64 g/mol
Cubic cell edge: 0.5653 nm
Contact area: 0.10 cm2
Etched depth: 200.0 nm
Etch charge, Faraday: 0.4259 C/cm2
Etch charge, cell count: 0.4257 C/cm2
Width, abrupt depletion: 119.41 nm
Width with electron tail: 117.85 nm
Width, numerical Poisson: 117.85 nm
Centroid of moved electrons: 117.85 nm
Density, numerical C-V: 1.0000e+17 cm^-3
Capacitance per area: 0.0969 uF/cm2
Capacitance of contact: 9.692 nF
Sampled depth, abrupt: 319.4 nm
SAMPLED DEPTH: 317.9 nm = 0.3179 um
Width over etched depth: 0.589
Debye length: 13.58 nm
Sampled layer, standard deviation: 19.2 nm
Test step, true centre: 320.0 nm
Test step, width parameter: 50.0 nm
Test step, found with W added: 320.7 nm
Test step, etched depth alone: 200.0 nm
Conduction-band density Nc: 4.35e+17 cm^-3
Fermi-Dirac pressure / (n kT): 1.0404
Fermi-Dirac change of width: -0.063 nm
Helmholtz capacitance, rough: 10 uF/cm2
Helmholtz error of width: +1.14 nm
Series resistance: 300 ohm
Signal frequency: 3.0 kHz
Resistance error of width: +0.35 nm
True area / assumed area: 1.02
Area error, reported - true depth: +1.61 nm
Lower effective valence: 5.9
Extra etched depth at that valence: +3.39 nm
Surface holes, equilibrium: 3.4e+12 cm^-3
Tunnelling energy E00: 6.32 meV
Thermal energy kT: 25.85 meV
WKB exponent at barrier foot, one-band abrupt model: 158
Peak field: 0.165 MV/cm
no test failed
```
